# Thick-barrier tunnelling conductance per area from a sum over transverse channels: a program that tests the result

```python
# Result under test: for a thick flat barrier between metals, the conductance
# per area is G/A = (2 e^2/h) * kappa/(4 pi d) * T0 to leading order in 1/d.
# kappa: amplitude decay rate at the Fermi energy and normal incidence (1/nm)
# d: barrier thickness (nm);  T0: transmission at normal incidence
# s: squared transverse wave number (1/nm^2);  energies in eV
# masses in electron masses; mt_ratio = transverse/normal barrier mass
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.special import digamma

H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18      # hbar^2/2m in eV nm^2
G0 = 2 * sc.e**2 / sc.h                            # siemens
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
PHI, MB, EF, D = 2.0, 0.2, 5.0, 4.0


def decay(phi=PHI, m_b=MB):
    return np.sqrt(m_b * phi / H2M)


def transmission(s, d=D, phi=PHI, m_b=MB, ef=EF, m_el=1.0, mt_ratio=1.0):
    kz = np.sqrt(m_el * ef / H2M - s)
    q = np.sqrt(m_b * phi / H2M + s / mt_ratio)
    a, b = kz / m_el, q / m_b
    return 1 / (1 + ((a*a + b*b) / (2*a*b))**2 * np.sinh(q * d)**2)


def matched_transmission(s, d):
    """Solve continuity of psi and psi'/m at both faces as a linear system."""
    kz, q = np.sqrt(EF / H2M - s), np.sqrt(MB * PHI / H2M + s)
    a, b, x = kz, q / MB, np.exp(-q * d)
    # unknowns: reflected, decaying, growing, transmitted amplitudes
    mat = np.array([[1, -1, -x, 0], [-1j*a, b, -b*x, 0],
                    [0, x, 1, -1], [0, -b*x, b, -1j*a]], complex)
    return abs(np.linalg.solve(mat, np.array([-1, -1j*a, 0, 0]))[3])**2


NODES, WEIGHTS = np.polynomial.legendre.leggauss(400)


def s_grid(d=D, phi=PHI, m_b=MB, ef=EF, m_el=1.0, mt_ratio=1.0):
    top = min(m_el * ef / H2M, 60 * decay(phi, m_b) / d * mt_ratio)
    return top * (NODES + 1) / 2, top * WEIGHTS / 2


def channel_integral(**par):
    """Integral of T over d^2k/(2 pi)^2, in 1/nm^2."""
    s, w = s_grid(**par)
    return np.sum(w * transmission(s, **par)) / (4 * np.pi)


def thick_formula(d=D, phi=PHI, m_b=MB, **rest):
    t0 = transmission(0.0, d=d, phi=phi, m_b=m_b, **rest)
    return decay(phi, m_b) / (4 * np.pi * d) * t0


def first_coefficient(phi=PHI, m_b=MB, ef=EF):
    kap, kf2 = decay(phi, m_b), ef / H2M
    r = (kap / m_b)**2 / kf2
    return 1/(2*kap) + kap * (1/kap**2 + 1/kf2) * (1 - r)/(1 + r)


kappa, kf2 = decay(), EF / H2M
T0 = transmission(0.0)
full, simple = channel_integral(), thick_formula()

# Transmission against the matching equations
for s in (0.0, 1.0, 10.0, 60.0):
    for d in (0.3, 1.0, 4.0):
        assert abs(matched_transmission(s, d) / transmission(s, d) - 1) < 1e-6

# Explicit sum over transverse states of a periodic square of side 40 nm
side = 40.0
kline = 2 * np.pi / side * np.arange(-80, 81)
s2d = (kline[:, None]**2 + kline[None, :]**2).ravel()
s2d = s2d[s2d < kf2]
discrete = np.sum(transmission(s2d)) / side**2
assert abs(discrete / full - 1) < 1e-6

# Current from velocity and occupation in a thin energy shell (bias 1 mV)
bias = 1e-3
s, w = s_grid()
k_lo = np.sqrt((EF - bias/2) / H2M - s)
k_hi = np.sqrt((EF + bias/2) / H2M - s)
xg, wg = np.polynomial.legendre.leggauss(6)
shell = 0.0
for x, wt in zip(xg, wg):
    kz = (k_lo + k_hi)/2 + x * (k_hi - k_lo)/2
    energy = H2M * (kz**2 + s)
    tr = transmission(s, phi=PHI - (energy - EF), ef=energy)
    shell += np.sum(w * wt * (k_hi - k_lo)/2 * 2*H2M*kz * tr)
shell /= 4 * np.pi * bias
assert abs(shell / full - 1) < 1e-4

# Exponential integral with its exact finite-thickness factor
val = quad(lambda t: np.exp(-2*D*(np.sqrt(kappa**2 + t) - kappa)), 0, 100,
           points=[1, 5, 20])[0]
assert abs(val / (kappa/D * (1 + 1/(2*kappa*D))) - 1) < 1e-7

# Leading law and its first correction, velocity ratio above and below one
for phi, m_b in ((PHI, MB), (1.0, 0.5)):
    par = dict(d=80.0, phi=phi, m_b=m_b)
    dev = channel_integral(**par) / thick_formula(**par) - 1
    c1 = first_coefficient(phi, m_b)
    assert abs(dev) < 0.01 and abs(dev - c1/80) < 0.05 * abs(c1/80)


def mean_square_k(d):
    s, w = s_grid(d=d)
    t = transmission(s, d=d)
    return np.sum(w * s * t) / np.sum(w * t)


assert abs(mean_square_k(80.0) * 80.0 / kappa - 1) < 0.02

# Very small Fermi sea: the electrode, not the barrier, limits the channels
tiny = dict(ef=5e-4, m_el=0.3)
tiny_ratio = channel_integral(**tiny) / thick_formula(**tiny)
assert abs(tiny_ratio / (0.3*5e-4/H2M * D/(2*kappa)) - 1) < 0.01
poor = dict(ef=0.05, m_el=0.3)
poor_ratio = channel_integral(**poor) / thick_formula(**poor)
assert poor_ratio < 0.6

# Anisotropic barrier mass
an = dict(d=80.0, mt_ratio=1.5)
assert abs(channel_integral(**an) / thick_formula(d=80.0) / 1.5 - 1) < 0.01
aniso = channel_integral(mt_ratio=1.5) / full

# Thermal broadening at 85 C
temp = 358.15
kt = sc.k * temp / sc.e
slope = kappa * D / PHI                            # d ln T / dE, 1/eV
xt, wt = np.polynomial.legendre.leggauss(100)
eps = 25 * kt * xt
thermal = sum(25*kt*wi / (4*kt*np.cosh(e/(2*kt))**2)
              * channel_integral(phi=PHI - e, ef=EF + e)
              for e, wi in zip(eps, wt)) / full
angle = np.pi * slope * kt
assert abs(thermal / (angle/np.sin(angle)) - 1) < 0.03


# Finite bias: trapezoidal barrier, semiclassical exponent, fixed prefactor
def bias_ratio(v):
    def action(e):
        return (4*D/(3*v)) * np.sqrt(MB/H2M) * (
            (PHI + e)**1.5 - (PHI + e - v)**1.5)

    def flat(e):
        return 2*D*np.sqrt(MB*(PHI + e)/H2M)
    ref = 2 * kappa * D
    top = quad(lambda e: min(e, v)*np.exp(ref - action(e)), 0, 8,
               points=[v, 2.0], limit=200)[0]
    low = quad(lambda e: np.exp(ref - flat(e)), 0, 8,
               points=[0.5, 2.0], limit=200)[0]
    return top / (v * low)


assert abs(bias_ratio(0.01) - 1) < 0.01
half_volt, one_volt = bias_ratio(0.5), bias_ratio(1.0)

# Image lowering between two metal planes, electronic permittivity 4
# (the gain is that of the semiclassical exponent alone, and it depends
# strongly on how the potential is cut off near the faces)
eps_opt = 4.0


def image(u):
    return COUL/(4*eps_opt*D) * (2*digamma(1) - digamma(u) - digamma(1 - u))


n = np.arange(1, 200001)
u0 = 0.2
series = COUL/(2*eps_opt*D) * (1/(2*u0) + np.sum(n/(n**2 - u0**2) - 1/n))
assert abs(series / image(u0) - 1) < 1e-6
u = (np.arange(20000) + 0.5) / 20000
lowered = np.maximum(PHI - image(u), 0)
image_gain = np.exp(2*D*(kappa - np.mean(np.sqrt(MB*lowered/H2M))))

# Two-band dispersion, if the given mass were the band-edge mass
gap = 5.8
kappa2 = kappa * np.sqrt(1 - PHI/gap)
band_gain = kappa2/kappa * np.exp(2*D*(kappa - kappa2))

# Gaussian thickness roughness
rough = 0.2
rough_gain = np.exp(2 * kappa**2 * rough**2)
num = quad(lambda z: np.exp(-2*kappa*rough*z - z*z/2)/np.sqrt(2*np.pi),
           -12, 12, points=[-2*kappa*rough])[0]
assert abs(num / rough_gain - 1) < 1e-6

# Resonant traps: integral over energy and position equals pi^2 in units of
# (mid-plane width)/(2 kappa); attempt width taken as PHI (rough);
# planar level: the transverse spread of a point-like trap is left out
z = np.linspace(-20, 20, 401)
v = np.linspace(-45, 45, 4501)
inner = np.array([np.sum(np.cosh(v)/(np.sinh(v)**2 + np.cosh(zi)**2))
                  for zi in z]) * (v[1] - v[0])
assert abs(np.sum(inner) * (z[1] - z[0]) / np.pi**2 - 1) < 1e-5
mid_width = PHI * np.exp(-kappa * D)
trap_density = full * 2*kappa / (np.pi**2 * mid_width) * 1e21

to_cm2 = G0 * 1e14
print(f"barrier height                      {PHI:.2f} eV")
print(f"barrier mass                        {MB:.2f} m_e")
print(f"electrode Fermi energy (mass 1 m_e) {EF:.2f} eV")
print(f"thickness d                         {D:.2f} nm")
print(f"conductance quantum 2e^2/h          {G0:.4e} S")
print(f"kappa                               {kappa:.4f} 1/nm")
print(f"kappa d                             {kappa*D:.3f}")
print(f"k_F                                 {np.sqrt(kf2):.3f} 1/nm")
print(f"k_F^2 d/kappa                       {kf2*D/kappa:.1f}")
print(f"squared velocity ratio R            {(kappa/MB)**2/kf2:.3f}")
print(f"T0                                  {T0:.4e}")
print(f"kappa/d                             {kappa/D:.4f} 1/nm^2")
print(f"mean k^2 from full sum              {mean_square_k(D):.4f} 1/nm^2")
print(f"channel density kappa/(4 pi d)      {kappa/(4*np.pi*D):.5f} 1/nm^2")
print(f"G/A, thick-barrier formula          {simple*to_cm2:.4e} S/cm^2")
print(f"G/A, full channel integral          {full*to_cm2:.4e} S/cm^2")
print(f"G/A, discrete channel sum           {discrete*to_cm2:.4e} S/cm^2")
print(f"G/A, from velocities                {shell*to_cm2:.4e} S/cm^2")
print(f"full/formula                        {full/simple:.5f}")
print(f"c1                                  {first_coefficient():.5f} nm")
print(f"1 + c1/d                            {1+first_coefficient()/D:.5f}")
print(f"exponential part 1/(2 kappa d)      {1/(2*kappa*D):.5f}")
print(f"prefactor part of c1/d              "
      f"{first_coefficient()/D - 1/(2*kappa*D):.5f}")
for d in (1.0, 2.0, 8.0):
    print(f"full/formula at d = {d:.0f} nm            "
          f"{channel_integral(d=d)/thick_formula(d=d):.5f}")
print(f"temperature of use                  {temp:.2f} K")
print(f"thermal factor, full                {thermal:.4f}")
print(f"thermal factor, x/sin x             {angle/np.sin(angle):.4f}")
print(f"J/(GV) at 0.5 V                     {half_volt:.3f}")
print(f"J/(GV) at 1 V                       {one_volt:.3f}")
print(f"J at 1 V                            {full*to_cm2*one_volt:.3e} A/cm^2")
print(f"field at 1 V                        {10/D:.2f} MV/cm")
print(f"rough breakdown field (input)       {4.0:.0f} MV/cm")
print(f"electronic permittivity (input)     {eps_opt:.1f}")
print(f"image lowering at mid-plane         {image(0.5):.4f} eV")
print(f"image factor on T0, exponent only   {image_gain:.2f}")
print(f"band gap for two-band case (input)  {gap:.1f} eV")
print(f"two-band kappa                      {kappa2:.4f} 1/nm")
print(f"two-band factor on G/A              {band_gain:.1f}")
print(f"rms thickness roughness (input)     {rough:.2f} nm")
print(f"roughness factor, exponent only     {rough_gain:.2f}")
print(f"factor for m_t/m_b = 1.5            {aniso:.3f}")
print(f"weak electrode: Fermi energy        {poor['ef']:.2f} eV")
print(f"weak electrode: mass                {poor['m_el']:.2f} m_e")
print(f"weak electrode: k_F^2 d/kappa       "
      f"{poor['m_el']*poor['ef']/H2M*D/kappa:.3f}")
print(f"weak electrode: full/formula        {poor_ratio:.4f}")
print(f"mid-plane width, planar trap        {mid_width:.2e} eV")
print(f"planar-trap density equal to direct {trap_density:.1e} 1/(cm^3 eV)")
print("OK")
```

Running it gives:

```
barrier height                      2.00 eV
barrier mass                        0.20 m_e
electrode Fermi energy (mass 1 m_e) 5.00 eV
thickness d                         4.00 nm
conductance quantum 2e^2/h          7.7481e-05 S
kappa                               3.2402 1/nm
kappa d                             12.961
k_F                                 11.456 1/nm
k_F^2 d/kappa                       162.0
squared velocity ratio R            2.000
T0                                  1.9651e-11
kappa/d                             0.8100 1/nm^2
mean k^2 from full sum              0.8452 1/nm^2
channel density kappa/(4 pi d)      0.06446 1/nm^2
G/A, thick-barrier formula          9.8147e-03 S/cm^2
G/A, full channel integral          9.8887e-03 S/cm^2
G/A, discrete channel sum           9.8887e-03 S/cm^2
G/A, from velocities                9.8888e-03 S/cm^2
full/formula                        1.00754
c1                                  0.04321 nm
1 + c1/d                            1.01080
exponential part 1/(2 kappa d)      0.03858
prefactor part of c1/d              -0.02778
full/formula at d = 1 nm            1.00390
full/formula at d = 2 nm            1.00964
full/formula at d = 8 nm            1.00455
temperature of use                  358.15 K
thermal factor, full                1.0721
thermal factor, x/sin x             1.0690
J/(GV) at 0.5 V                     1.513
J/(GV) at 1 V                       4.433
J at 1 V                            4.384e-02 A/cm^2
field at 1 V                        2.50 MV/cm
rough breakdown field (input)       4 MV/cm
electronic permittivity (input)     4.0
image lowering at mid-plane         0.0624 eV
image factor on T0, exponent only   6.27
band gap for two-band case (input)  5.8 eV
two-band kappa                      2.6227 1/nm
two-band factor on G/A              113.1
rms thickness roughness (input)     0.20 nm
roughness factor, exponent only     2.32
factor for m_t/m_b = 1.5            1.498
weak electrode: Fermi energy        0.05 eV
weak electrode: mass                0.30 m_e
weak electrode: k_F^2 d/kappa       0.486
weak electrode: full/formula        0.2079
mid-plane width, planar trap        4.70e-06 eV
planar-trap density equal to direct 1.8e+14 1/(cm^3 eV)
OK
```
